# Donor on-site repulsion estimated from two unrelaxed hydrogenic 1s electrons: verification in Python

```python
"""On-site repulsion of a hydrogenic donor.

Result under test: two electrons in the unrelaxed donor 1s orbital repel by
U0 = 5/4 Ry*, where Ry* is the effective Rydberg. U0 is an upper bound on
U = E(2) + E(0) - 2 E(1), and the true U of the model is below Ry*.
Scaled atomic units: length a* (effective Bohr radius), energy 2 Ry*.
a, b: exponents of normalized 1s orbitals; S: their overlap.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from pyscf import gto, ao2mo


def shell_average(r1, r2):
    """Average of 1/r12 over the angle, with cos(angle) = 1 - w^2."""
    def integrand(w):
        return w / np.sqrt((r1 - r2)**2 + 2*r1*r2*w*w)
    return quad(integrand, 0, np.sqrt(2), epsabs=1e-10, limit=200)[0]


def cloud_potential(r):
    return 1/r - np.exp(-2*r)*(1 + 1/r)


def pair_terms(a, b):
    """Closed forms for the symmetrized product of two 1s orbitals."""
    S = 8*(a*b)**1.5/(a + b)**3
    ha, hb = a*a/2 - a, b*b/2 - b
    hab = S*(a*b - a - b)/2
    J = a*b*(a*a + 3*a*b + b*b)/(a + b)**3
    K = 5*S*S*(a + b)/16
    energy = (ha + hb + 2*S*hab + J + K)/(1 + S*S)
    return S, ha, hb, hab, J, K, energy


# Quadrature over r1 and r2 = x r1 < r1; the other half follows by symmetry.
nodes, weights = np.polynomial.legendre.leggauss(200)
R1 = (40*(nodes + 1))[:, None]
X = (0.5*(nodes + 1))[None, :]
R2 = R1*X
MEASURE = (40*weights)[:, None]*(0.5*weights)[None, :]*R1*R1**2*R2**2


def pair_energy_quadrature(a, b):
    """Energy expectation value from the wavefunction and its gradients."""
    f = np.exp(-a*R1 - b*R2)
    g = np.exp(-b*R1 - a*R2)
    psi = f + g
    d1 = -a*f - b*g
    d2 = -b*f - a*g
    kinetic = 0.5*(d1**2 + d2**2)
    potential = (-1/R1 - 1/R2 + 1/R1)*psi**2
    return np.sum(MEASURE*(kinetic + potential))/np.sum(MEASURE*psi**2)


def gaussian_ci(max_l):
    """Full two-electron CI; returns E(1), 1s repulsion and E(2)."""
    exponents = [0.008*2.5**np.arange(12), 0.02*2.8**np.arange(6),
                 0.06*3.3**np.arange(3)]
    basis = [[l, [float(x), 1.0]] for l in range(max_l + 1)
             for x in exponents[l]]
    mol = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis={"H": basis},
                verbose=0)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    levels, orbitals = eigh(core, mol.intor("int1e_ovlp"))
    n = len(levels)
    eri = ao2mo.restore(1, ao2mo.kernel(mol, orbitals), n)
    matrix = eri.transpose(0, 2, 1, 3).reshape(n*n, n*n).copy()
    matrix[np.diag_indices(n*n)] += np.add.outer(levels, levels).ravel()
    ground = eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]
    return levels[0], eri[0, 0, 0, 0], ground


# Angular average and potential of the 1s charge cloud.
for r1, r2 in [(0.4, 1.3), (2.0, 0.7), (1.0, 3.5)]:
    assert abs(shell_average(r1, r2) - 1/max(r1, r2)) < 1e-7
for r in (0.7, 1.8):
    def cloud(s):
        return 4*s*s*np.exp(-2*s)*shell_average(r, s)
    direct = quad(cloud, 0, r, epsabs=1e-8)[0]
    direct += quad(cloud, r, 25, epsabs=1e-8)[0]
    assert abs(direct - cloud_potential(r)) < 1e-6

# Repulsion integral and its three contributions.
part_terms = [quad(lambda r: 4*r*np.exp(-2*r), 0, 40)[0],
              quad(lambda r: 4*r*r*np.exp(-4*r), 0, 40)[0],
              quad(lambda r: 4*r*np.exp(-4*r), 0, 40)[0]]
J_numeric = part_terms[0] - part_terms[1] - part_terms[2]
assert abs(J_numeric - 5/8) < 1e-8

# Two-electron energies: closed forms against the energy functional.
a_in, b_out = 1.04, 0.28
for a, b in [(1, 1), (11/16, 11/16), (a_in, b_out), (0.9, 0.5)]:
    assert abs(pair_energy_quadrature(a, b) - pair_terms(a, b)[-1]) < 1e-7
E_unrelaxed = pair_energy_quadrature(1, 1)
assert abs(E_unrelaxed - (-1 + 5/8)) < 1e-7
best = minimize_scalar(lambda z: pair_energy_quadrature(z, z),
                       bounds=(0.4, 1.2), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - 11/16) < 1e-4
U_swollen = 2*(best.fun + 1)
assert abs(U_swollen - 135/128) < 1e-6
assert U_swollen > 1
S, ha, hb, hab, J, K, E_inout = pair_terms(a_in, b_out)
U_inout = 2*(E_inout + 1)
assert pair_energy_quadrature(a_in, b_out) < -0.5
assert U_inout < 1

# Correlated energies in nested Gaussian bases.
ci = [gaussian_ci(l) for l in range(3)]
E_ci = [item[2] for item in ci]
assert abs(ci[2][0] + 0.5) < 1e-3      # finite Gaussian basis at the cusp
assert abs(ci[2][1] - 5/8) < 2e-3      # same basis limitation
assert E_inout > E_ci[0] > E_ci[1] > E_ci[2]
assert E_ci[1] - E_ci[2] < E_ci[0] - E_ci[1]
U_ci = [2*(energy + 1) for energy in E_ci]

# Worked example in physical units.
mass_ratio, epsilon = 0.2, 12.0
mass = mass_ratio*const.m_e
coulomb = const.e**2/(4*np.pi*const.epsilon_0*epsilon)   # J m
a_star = const.hbar**2/(mass*coulomb)                     # m
to_meV = 1e3/const.e
Ry_star = coulomb/(2*a_star)*to_meV
U0 = 1.25*Ry_star

# Radial finite differences in nm and meV, without scaled units.
k_meV_nm = coulomb*to_meV*1e9
kin_meV_nm2 = const.hbar**2/(2*mass)*to_meV*1e18
step = 0.016
radius = step*np.arange(1, 5001)
diagonal = 2*kin_meV_nm2/step**2 - k_meV_nm/radius
off_diagonal = np.full(len(radius) - 1, -kin_meV_nm2/step**2)
level, vector = eigh_tridiagonal(diagonal, off_diagonal, select="i",
                                 select_range=(0, 0))
charge = vector[:, 0]**2
charge /= charge.sum()
enclosed = np.cumsum(charge) - charge/2
U_grid = 2*k_meV_nm*np.sum(charge*enclosed/radius)
assert abs(-level[0]/Ry_star - 1) < 1e-3   # second-order grid error
assert abs(U_grid/U0 - 1) < 1e-3           # second-order grid error

print("INPUTS (round model parameters)")
print(f"effective mass m*/m_e = {mass_ratio:.2f} (no unit)")
print(f"relative permittivity = {epsilon:.1f} (no unit)")
print("SCALED INTEGRALS")
for name, value in zip(("first", "second", "third"), part_terms):
    print(f"{name} part of J = {value:.6f} scaled Hartree")
print(f"J = {J_numeric:.6f} scaled Hartree")
print(f"U0 = {2*J_numeric:.6f} Ry*")
print(f"unrelaxed E(2) = {2*E_unrelaxed:.6f} Ry*")
print("COMMON SWELLING")
print(f"best exponent = {best.x:.5f} 1/a*")
print(f"E(2) = {2*best.fun:.6f} Ry*")
print(f"upper bound on U = {U_swollen:.6f} Ry*")
print("IN-OUT FUNCTION")
print(f"a = {a_in:.2f} 1/a*, b = {b_out:.2f} 1/a*")
print(f"overlap S = {S:.6f} (no unit)")
for name, value in (("h_a", ha), ("h_b", hb), ("h_ab", hab),
                    ("J_ab", J), ("K_ab", K), ("E(2)", E_inout)):
    print(f"{name} = {value:.6f} scaled Hartree")
print(f"E(2) = {2*E_inout:.5f} Ry*")
print(f"upper bound on U = {U_inout:.5f} Ry*")
print("FULL CI IN FINITE GAUSSIAN BASES")
for name, energy, repulsion in zip(("s", "s,p", "s,p,d"), E_ci, U_ci):
    print(f"{name}: E(2) = {2*energy:.4f} Ry*, U = {repulsion:.4f} Ry*")
print(f"U0 above s,p,d value by {100*(1.25/U_ci[2] - 1):.1f} percent")
print("WORKED EXAMPLE")
print(f"a* = {a_star*1e9:.3f} nm")
print(f"Ry* = {Ry_star:.2f} meV")
print(f"U0 = {U0:.2f} meV")
print(f"unrelaxed E(2)-E(1) = {U0 - Ry_star:.2f} meV")
print(f"U bound, common swelling = {U_swollen*Ry_star:.2f} meV")
print(f"U bound, in-out function = {U_inout*Ry_star:.2f} meV")
print(f"U, s,p,d full CI = {U_ci[2]*Ry_star:.2f} meV")
print(f"E(2)-E(1), s,p,d full CI = {(U_ci[2] - 1)*Ry_star:.2f} meV")
print(f"grid check: binding energy = {-level[0]:.2f} meV")
print(f"grid check: repulsion = {U_grid:.2f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (round model parameters)
effective mass m*/m_e = 0.20 (no unit)
relative permittivity = 12.0 (no unit)
SCALED INTEGRALS
first part of J = 1.000000 scaled Hartree
second part of J = 0.125000 scaled Hartree
third part of J = 0.250000 scaled Hartree
J = 0.625000 scaled Hartree
U0 = 1.250000 Ry*
unrelaxed E(2) = -0.750000 Ry*
COMMON SWELLING
best exponent = 0.68750 1/a*
E(2) = -0.945313 Ry*
upper bound on U = 1.054687 Ry*
IN-OUT FUNCTION
a = 1.04 1/a*, b = 0.28 1/a*
overlap S = 0.546582 (no unit)
h_a = -0.499200 scaled Hartree
h_b = -0.240800 scaled Hartree
h_ab = -0.281162 scaled Hartree
J_ab = 0.257475 scaled Hartree
K_ab = 0.123235 scaled Hartree
E(2) = -0.513297 scaled Hartree
E(2) = -1.02659 Ry*
upper bound on U = 0.97341 Ry*
FULL CI IN FINITE GAUSSIAN BASES
s: E(2) = -1.0289 Ry*, U = 0.9711 Ry*
s,p: E(2) = -1.0531 Ry*, U = 0.9469 Ry*
s,p,d: E(2) = -1.0547 Ry*, U = 0.9453 Ry*
U0 above s,p,d value by 32.2 percent
WORKED EXAMPLE
a* = 3.175 nm
Ry* = 18.90 meV
U0 = 23.62 meV
unrelaxed E(2)-E(1) = 4.72 meV
U bound, common swelling = 19.93 meV
U bound, in-out function = 18.39 meV
U, s,p,d full CI = 17.86 meV
E(2)-E(1), s,p,d full CI = -1.03 meV
grid check: binding energy = 18.90 meV
grid check: repulsion = 23.62 meV
ALL CHECKS PASSED
```
